Why Cold Multiphonon Capture in the Inverted Region Beats the Marcus Barrier

**The model and its conventions**

A carrier is captured by a trap, and the electronic energy it gives up must go into lattice vibration. Let one effective vibrational mode of frequency ω and mass M couple to the capture. Its coordinate x is measured from the equilibrium position before capture, in units of √(ħ/Mω). The total energies before (i) and after (f) capture are

U_i(x) = ½ħωx² + ΔE
U_f(x) = ½ħω(x − d)²

The curvatures are equal, and ΔE > 0 is the energy released between the two minima. The relaxation energy λ is the height of U_f at x = 0 above its own minimum:

λ = ½ħωd² = Sħω, so d = √(2S)

S is the Huang–Rhys factor. I also write p = ΔE/ħω, taken as an integer, and θ = ħω/kT. The inverted region is ΔE > λ, or p > S.

The electronic coupling V is constant and weak, so the golden rule applies. With the initial vibration in thermal equilibrium, with weights w_m, the capture rate is

k = (2π/ħ) V² G
G = Σ_m w_m Σ_n |⟨n_f|m_i⟩|² δ(ΔE + mħω − nħω)

The zero-point energies are equal and cancel. The delta function requires n = m + p. A single sharp mode would give a comb of lines; in a solid, phonon dispersion smears them. I represent this by averaging over one line spacing, which replaces the delta function by 1/ħω:

G = (1/ħω) Σ_m w_m |⟨(m+p)_f|m_i⟩|²

The question is how this sum of overlaps compares with the classical picture, in which the lattice must climb to the point where the two curves cross.

**The classical crossing**

The vertical gap between the curves is

g(x) = U_i − U_f = ΔE + ½ħω[x² − (x² − 2xd + d²)] = ΔE − λ + ħωd x

It vanishes at

x_c = −(ΔE − λ)/(ħωd) = −(p − S)/d

In the inverted region x_c is negative: the crossing lies on the side of the initial minimum away from the final one. Its height above the initial minimum is

E_b = ½ħωx_c² = (ΔE − λ)²/(2ħωd²) = (ΔE − λ)²/(4λ)

where ħωd² = 2λ was used. If x is a classical variable with Boltzmann density √(ħω/2πkT) exp(−ħωx²/2kT), the line shape is the average of δ(g(x)). This is the density at x_c divided by the slope ħωd:

G_M = √(ħω/2πkT) exp(−E_b/kT)/(ħωd) = (4πλkT)^(−1/2) exp(−E_b/kT)

This is the Marcus result. For any E_b > 0 it goes to zero on cooling, because a classical lattice at rest never reaches the crossing.

**The cold quantum limit**

At low temperature the initial state is m = 0. Let a and b be the lowering operators of the initial and final wells. The final well is displaced by d, so

b = a − d/√2 = a − √S

Since a|0_i⟩ = 0, we have b|0_i⟩ = −√S|0_i⟩. Projecting on ⟨n_f| gives, for c_n = ⟨n_f|0_i⟩,

√(n+1) c_(n+1) = −√S c_n, so c_n = c_0 (−√S)^n/√(n!)

Normalisation, |c_0|² Σ S^n/n! = |c_0|² e^S = 1, fixes c_0. Hence

|⟨p_f|0_i⟩|² = e^(−S) S^p/p!
G(T → 0) = e^(−S) S^p/(p! ħω)

This limit is small but finite, so for E_b > 0 the ratio G/G_M grows without bound on cooling. The ground state already overlaps a highly excited vibrational state of the same total energy, and no thermal climb is needed.

For large p, Stirling's formula p! ≈ √(2πp) p^p e^(−p) gives

|⟨p_f|0_i⟩|² ≈ e^(−W)/√(2πp), W = S − p + p ln(p/S)

**Why the inverted side tunnels so well**

Tunnelling also occurs in the normal region, p < S. What distinguishes the inverted region is the size of the overlap at a given barrier, with λ and ħω fixed. At zero temperature and large S it is larger than on the normal side once the barrier exceeds about ¾ħω; below that, the prefactor slightly reverses the order. The advantage at larger barriers can be traced to the geometry of the crossing.

Take the total energy at the bottom of the initial well, leaving zero-point corrections to the prefactor. Under the initial curve the decay constant is |x|, and the action from the minimum to the crossing is

K_i = ½x_c² = (p − S)²/(4S)

Under the final curve the decay constant is √((x − d)² − 2p), and the left turning point is x_f = d − √(2p). With u = d − x, the action between x_f and x_c is

K_f = ∫ √(u² − 2p) du, from √(2p) to u_c = d − x_c = (p + S)/d

The antiderivative is ½u√(u² − 2p) − p ln[u + √(u² − 2p)]. At the upper limit

u_c² − 2p = [(p + S)² − 4pS]/(2S) = (p − S)²/d²

For p > S the root is (p − S)/d, and u_c plus the root is 2p/d. Subtracting the lower limit, −p ln√(2p), gives

K_f = (p² − S²)/(4S) − ½p ln(p/S)

and therefore

2(K_i − K_f) = [(p − S)² − (p² − S²)]/(2S) + p ln(p/S) = S − p + p ln(p/S) = W

For p < S the root is (S − p)/d, and u_c plus the root is 2S/d = d. Then

K_f = (S² − p²)/(4S) − ½p ln(S/p)
2(K_i + K_f) = [(S − p)² + S² − p²]/(2S) + p ln(p/S) = W

The same W is thus a sum of actions in the normal region and a difference in the inverted region.

The reason for the signs is this. In the normal region the crossing lies between the initial minimum and x_f. One wavefunction decays towards it from the left, the other from the right. When the barrier is large, their product peaks close to x_c, with an exponential size e^(−K_i−K_f).

In the inverted region both curves rise to the left at the crossing, and both wavefunctions decay in that direction. Their product has no peak at x_c. The overlap is collected around the turning point x_f, on both sides of it, and in the allowed region of the final state, where that state oscillates and the integral largely cancels. To measure the remainder, split the oscillation into two travelling waves and shift the integration path of each into the complex plane, around x_f. Beyond the turning point each wave separately grows as e^(+K_f(x)), although their sum decays. Multiplied by the decaying initial function e^(−K_i(x)), it has a stationary point where the two decay constants agree, which is x_c. The remainder has size e^(−K_i+K_f). This is a leading-order semiclassical argument; its exponent agrees with the one from the exact overlap.

The crossing keeps a precise meaning even without classical motion. Between states of equal total energy, ⟨n_f|H_i − H_f|m_i⟩ = 0. But H_i − H_f is the gap g(x), which is linear in x, so

⟨n_f|x|m_i⟩ = x_c ⟨n_f|m_i⟩

For any quantity linear in x, the transition therefore samples the value at x_c, at any temperature in this model, though the lattice need not possess the energy E_b. Higher powers of x do not follow this rule exactly.

**All temperatures**

The thermal sum can be done in closed form. Define the generating function of the number of phonons gained,

F(φ) = Σ_(m,n) w_m |⟨n_f|m_i⟩|² e^(iφ(n−m)) = ⟨e^(iφb†b) e^(−iφa†a)⟩

where the average is thermal in the initial well. The displacement operator D(γ) = exp(γa† − γ*a) gives b = D(√S) a D(−√S), so the product of exponentials is

D(√S) D(−√S e^(iφ)) = e^(iS sin φ) D(√S(1 − e^(iφ)))

The phase comes from D(α)D(β) = D(α+β) exp[(αβ* − α*β)/2]. A thermal state is a Gaussian mixture of coherent states with mean occupation n̄ = 1/(e^θ − 1), which gives ⟨D(γ)⟩ = exp[−|γ|²(n̄ + ½)]. With |γ|² = 2S(1 − cos φ),

F(φ) = exp{S[(n̄+1)(e^(iφ) − 1) + n̄(e^(−iφ) − 1)]}

Now use (n̄+1)/n̄ = e^θ, 2n̄ + 1 = coth(θ/2), and the expansion exp[½z(y + 1/y)] = Σ I_p(z) y^p with y = e^(θ/2+iφ). The coefficient of e^(ipφ) yields

G = (1/ħω) exp[−S coth(θ/2) + pθ/2] I_p(z)
z = 2S√(n̄(n̄+1)) = S/sinh(θ/2)

To see how the Marcus barrier emerges, take S large. The Bessel function is the integral of e^(z cos φ − ipφ)/2π over one period. At φ = −is the exponent is z cosh s − ps, stationary at sinh s = p/z, and Gaussian integration about this point gives

ln I_p ≈ √(p² + z²) − p arsinh(p/z) − ½ ln[2π√(p² + z²)]

At high temperature z is large, and the first two terms become z − p²/(2z) + p⁴/(24z³). Expanding in θ:

z − S coth(θ/2) = −S tanh(θ/4) = −Sθ/4 + Sθ³/192
−p²/(2z) = −p²θ/(4S) − p²θ³/(96S)
p⁴/(24z³) = p⁴θ³/(192S³)

Together with pθ/2, the linear terms add to −(p − S)²θ/(4S) = −E_b/kT. The prefactor 1/(ħω√(2πz)) with z → 2S/θ becomes (4πλkT)^(−1/2). The Marcus formula is recovered, and the cubic terms give the first quantum correction to its exponent:

(p² − S²)²θ³/(192S³) = (ħω)²(ΔE² − λ²)²/[192λ³(kT)³]

It is positive on both sides of ΔE = λ. At equal barrier, ΔE = λ + δ and λ − δ, it is larger on the inverted side because of the factor (ΔE + λ)². Prefactor corrections are separate, so this does not prove an excess at arbitrarily high temperature.

**A deep trap in SiO2**

Consider an electron at the conduction band edge of SiO2 and a deep neutral trap. For illustration I assume ΔE = 2 eV, λ = 1 eV and ħω = 50 meV; these values do not describe an identified defect. Then S = 20, p = 40, d = √40 = 6.32, x_c = −20/6.32 = −3.16, and

E_b = (2 − 1)²/(4 × 1) = 0.25 eV

The actions are K_i = 5.000 and K_f = 1.137, so W = 2(5.000 − 1.137) = 7.73. The squared overlap is e^(−7.73)/√(80π) = 2.8 × 10⁻⁵, and dividing by 0.05 eV gives the cold limit G = 5.6 × 10⁻⁴ eV⁻¹.

The mirror case ΔE = 0, with λ and ħω held fixed, has the same barrier of 0.25 eV. There both actions equal 5 and add, W = 20, and the squared overlap is 2.1 × 10⁻⁹. At equal barrier and zero temperature the inverted overlap is larger by a factor of 1.3 × 10⁴.

The line shapes, in eV⁻¹, are:

77 K: quantum 5.6 × 10⁻⁴, Marcus 1.5 × 10⁻¹⁶
200 K: quantum 9.4 × 10⁻⁴, Marcus 1.1 × 10⁻⁶
300 K: quantum 2.2 × 10⁻³, Marcus 1.1 × 10⁻⁴
400 K: quantum 4.9 × 10⁻³, Marcus 1.1 × 10⁻³
600 K: quantum 1.6 × 10⁻², Marcus 9.9 × 10⁻³

The quantum rate also falls on cooling, but only by a factor of about four between 300 and 77 K. The excess over Marcus is 20 at room temperature and nearly 4 × 10¹² at 77 K. Setting the exponent correction to one gives a scale for the failure of the classical formula:

kT* = [(0.05)² × (4 − 1)²/192]^(1/3) = 0.049 eV, or T* ≈ 570 K

The actual ratio there is 1.8 rather than e, since θ is about one and the prefactor and higher powers of θ matter.

**What an Arrhenius plot would measure**

Write β = 1/kT and E_m = mħω. Each term of G carries the weight e^(−βE_m)/Z, with Z = Σ e^(−βE_m), so

−d ln G/dβ = ⟨E_m⟩(transitions) − ⟨E_m⟩(thermal)

The first average weights each level by its contribution to the rate. The apparent activation energy is therefore the extra vibrational energy of the systems that make the transition. At 300 K it is 0.066 eV for the single mode and a carrier at the band edge. A measured slope can differ: averaging over thermal carrier energies lowers it to 0.060 eV, and moving 20% of λ into a 130 meV mode lowers it to about 0.03 eV. For the Marcus formula, ln G_M = ½ ln β − βE_b + constant, and the same derivative gives E_b − ½kT = 0.237 eV. Reading the quantum slope as a classical barrier would thus give a value several times too small. On further cooling both averages tend to zero, and so does the slope.

**Zero-point width is only part of the answer**

A common-sense repair is to keep the Gaussian of Marcus and add zero-point motion to its width. The second cumulant of ln F gives the energy variance S(2n̄ + 1)(ħω)² = λħω coth(θ/2), in place of 2λkT. This means using an effective temperature kT_eff = ½ħω coth(θ/2). The freeze-out disappears, but at 77 K the repaired formula gives 8.2 × 10⁻⁵ eV⁻¹, about seven times below the full result.

The missing part is the non-Gaussian shape of the Poisson distribution, of which skewness is the leading term. With p = S(1 + y),

W = S[(1 + y) ln(1 + y) − y] = S[y²/2 − y³/6 + …]

The Gaussian keeps y²/2. The cubic term lowers W on the inverted side, y > 0, and raises it on the normal side. In the example y = 1, and the Gaussian exponent is 10 against the true 7.73. The cubic term alone would lower it to 6.67, so the higher terms also count here.

**Where the claim fails**

At ΔE = λ there is no barrier for tunnelling to bypass. The Marcus prefactor then diverges as T^(−1/2) on cooling, because a classical distribution narrows onto the crossing, while zero-point motion keeps the quantum distribution wide. With λ and ħω unchanged and ΔE = 1 eV, the quantum rate at 77 K is 0.51 of the Marcus rate. The statement that cold capture exceeds the classical prediction therefore needs a barrier large enough compared with kT to outweigh this effect. For any E_b > 0 that condition is met on sufficient cooling.

**From the model to an oxide**

To turn G into a capture coefficient, assume V = 10 meV for a carrier normalised in 1 nm³. This is a chosen value, not a property of a particular defect. At 300 K

k = (2π/6.58 × 10⁻¹⁶ eV s) × (0.01 eV)² × 2.19 × 10⁻³ eV⁻¹ = 2.1 × 10⁹ s⁻¹

Multiplying by 10⁻²¹ cm³ gives 2.1 × 10⁻¹² cm³/s, against 1.1 × 10⁻¹³ from Marcus. Dividing by a thermal speed of 1.5 × 10⁷ cm/s, for an assumed mass of half the free-electron mass, gives a cross-section of 1.4 × 10⁻¹⁹ cm². It scales as V². The Landau–Zener probability 2πV²/(ħ|dg/dt|), taken at the thermal speed of the lattice coordinate, is 0.055, which is consistent with weak coupling for the assumed values. At a fixed capture coefficient V² varies inversely with the normalisation volume, and so does this probability; it tests the chosen pair of numbers, not a real defect. For an assumed dipole of 0.1 e nm in vacuum, radiative capture of a band-edge carrier is about 0.2% of the nonradiative rate at 300 K and 0.7% at 77 K.

Real SiO2 departs from the model in several ways, and the size of some of them can be estimated. Moving 20% of λ into a stiff 130 meV mode, as a stand-in for Si–O stretching, and spreading the 50 meV mode by 8 meV raises the 300 K rate by a factor of 3.4; the spread alone changes it by 4%. A coupling V(1 + 0.1x) multiplies the rate by 0.47, as the sampling rule requires: (1 − 0.316)² = 0.47.

The shape of the final curve matters more for the barrier. Holding ΔE and λ fixed, a final frequency 10% lower raises the barrier to 0.35 eV and the quantum-to-classical ratio at 300 K to about 140. A frequency 10% higher gives 0.19 eV and 8. A Morse curve 20 eV deep, with its hard side towards the crossing, gives 0.13 eV and 3.4. These ratios include a line smoothing that raises the equal-parabola result by 5%. The excess survives each of these changes of the final curve, but its size at room temperature is uncertain by more than an order of magnitude. It also depends strongly on λ. With equal parabolas and ΔE = 2 eV, the ratio at 300 K falls from 20 at λ = 1 eV to 1.25 at λ = 1.5 eV, and to 0.88 at λ = 2 eV, where the barrier vanishes. A large room-temperature excess therefore cannot be assumed for a real oxide trap without knowing its relaxation energy.

Carrier energy adds to ΔE and pushes capture deeper into the inverted region. Averaging over thermal carriers at 300 K multiplies the rate by 0.67. For a carrier with 1 eV of kinetic energy, which a strong oxide field can supply, the single-mode model with equal parabolas multiplies the rate into this same final state by about 10⁻⁷, with V and the lattice temperature held fixed. This factor is very sensitive to the model: with 20% of λ in the 130 meV mode it is about 10⁻⁵, and the other final curves above give values from about 3 × 10⁻¹⁰ to 4 × 10⁻⁴. Only the direction of the change, a strong reduction, is common to all of them. These factors refer to the nonradiative channel alone. With the dipole assumed above and a photon of about 2 eV, radiative capture runs at about 3 × 10⁷ s⁻¹, against a nonradiative 3 × 10² s⁻¹ for the single mode and 6 × 10⁴ s⁻¹ with the 130 meV mode. In these two cases radiation takes over, and for the single mode the total rate falls only to about 10⁻² of its band-edge value. For hot injected electrons this is the largest correction considered here, and the band-edge numbers should not be applied to them. Most of these values are in the numerical output below.

Computed results

```
energy released 2.00 eV, relaxation energy 1.00 eV
phonon energy 50 meV, S = 20, p = 40
displacement d = 6.325, crossing x = -3.162 (zero-point units)
classical barrier 0.2500 eV
inverted: K_i = 5.000, K_f = 1.137, exponent W = 7.726
mirror (0 eV released): K_i = 5.000, K_f = 5.000, W = 20.000
overlap squared 0 -> 40, inverted: 2.778e-05
overlap squared 0 -> 0, mirror: 2.061e-09
ratio of these overlaps: 1.348e+04
cold-limit line shape 5.555e-04 1/eV
77 K: quantum 5.584e-04, Marcus 1.502e-16 1/eV, ratio 3.72e+12
200 K: quantum 9.448e-04, Marcus 1.078e-06 1/eV, ratio 877
300 K: quantum 2.189e-03, Marcus 1.107e-04 1/eV, ratio 19.8
400 K: quantum 4.898e-03, Marcus 1.076e-03 1/eV, ratio 4.55
600 K: quantum 1.635e-02, Marcus 9.857e-03 1/eV, ratio 1.66
77 K, Gaussian with zero-point width: 8.182e-05 1/eV
77 K, no barrier (1 eV released): quantum/Marcus 0.513
300 K activation energy: quantum 0.0664 eV, Marcus 0.2371 eV
scale T* where the exponent correction is one: 568 K
quantum/Marcus at T*: 1.81
assumed coupling 10 meV in 1 nm^3
77 K capture coefficient: quantum 5.33e-13, Marcus 1.43e-25 cm^3/s
300 K capture coefficient: quantum 2.09e-12, Marcus 1.06e-13 cm^3/s
300 K thermal speed 1.52e+07 cm/s (mass 0.5 m_e)
300 K quantum cross-section 1.37e-19 cm^2
Neglected effects at 300 K:
phonon spread 8 meV: quantum rate x 1.04
20% of relaxation in 130 meV mode, with spread: x 3.39
line smoothing used for the next four lines: x 1.051
final frequency -10%: barrier 0.351 eV, quantum/classical 138
final frequency +10%: barrier 0.190 eV, quantum/classical 8.06
Morse final curve, depth 20 eV, hard side at crossing:
  barrier 0.130 eV, quantum/classical 3.38
coupling V(1+0.1x): quantum rate x 0.47
thermal carrier energies: quantum rate x 0.665
hot carrier with 1 eV kinetic energy: quantum rate x 1.28e-07
Landau-Zener probability at thermal speed 0.055
radiative/nonradiative rate (dipole 0.1 e nm, vacuum): 1.8e-03
```
